\section*{Oxygen chemical potential where silicon and silica coexist}

\section*{Question}

I am calculating the formation energy of a neutral oxygen vacancy at a Si/SiO$_2$ interface. The vacancy supercell has one oxygen atom fewer than the perfect one, so I need an oxygen chemical potential. My exercise says:

\begin{quote}
The formation enthalpy of silica is $-9.4$ eV per formula unit. Show that coexistence of silicon and silica pins the oxygen chemical potential near $-4.7$ eV relative to half an oxygen molecule.
\end{quote}

I can see that $4.7$ is half of $9.4$, but I do not see why this is more than dividing by the number of oxygen atoms. Why does the amount of silicon or oxide not matter? My wafer is annealed at 1273 K in inert gas with about 1 ppm of oxygen. Why does that gas not set the chemical potential? And does a room-temperature enthalpy still give the right number at 1273 K?

\section*{Answer}

The number follows from two equilibrium conditions, one for each solid. Your gas would set the chemical potential only of oxygen that is in equilibrium with it, and the interface need not be.

\subsection*{The two conditions}

Let $\mu_{\rm Si}$ and $\mu_{\rm O}$ be the chemical potentials per atom, and define
\begin{equation}
x_{\rm O}=\mu_{\rm O}-\tfrac12E({\rm O_2}),
\end{equation}
where $E({\rm O_2})$ is the energy of one molecule. First treat the solids as static: their free energies are replaced by energies $E$ per formula unit, and the formation enthalpy is read as an energy difference,
\begin{equation}
\Delta H=E({\rm SiO_2})-E({\rm Si})-E({\rm O_2})=-9.4\ {\rm eV}.
\label{dh}
\end{equation}
The negative sign means that forming the oxide releases energy.

Moving a silicon atom between bulk silicon and its surroundings must cost nothing in equilibrium. The same holds for adding a formula unit of silica, which takes one silicon and two oxygen atoms. Hence
\begin{align}
\mu_{\rm Si}&=E({\rm Si}),\label{si}\\
\mu_{\rm Si}+2\mu_{\rm O}&=E({\rm SiO_2}).\label{ox}
\end{align}
Subtracting (\ref{si}) from (\ref{ox}) removes $\mu_{\rm Si}$:
\begin{equation}
2\mu_{\rm O}=E({\rm SiO_2})-E({\rm Si}).
\label{direct}
\end{equation}
By (\ref{dh}) the right side equals $E({\rm O_2})+\Delta H$. Subtract $E({\rm O_2})$ and divide by two:
\begin{equation}
x_{\rm O}=\frac{\Delta H}{2}=\frac{-9.4\ {\rm eV}}{2}=-4.7\ {\rm eV}=-0.345\ {\rm Ry}.
\label{pin}
\end{equation}

The division by two is therefore not an equal sharing of the formation energy among atoms. The whole of $\Delta H$ falls on the oxygen because silicon is held at its bulk value by (\ref{si}). Without bulk silicon, (\ref{ox}) alone would leave one chemical potential free.

\subsection*{Why the amounts do not matter}

Take a closed mixture of $N_{\rm Si}$ silicon and $N_{\rm O}$ oxygen atoms, large enough for interface energies to be neglected. If $0<N_{\rm O}/N_{\rm Si}<2$, there is too little oxygen to oxidize all the silicon. The mixture consists of $N_{\rm O}/2$ units of silica and $N_{\rm Si}-N_{\rm O}/2$ atoms of silicon, with energy
\begin{align}
E&=\frac{N_{\rm O}}2E({\rm SiO_2})
+\left(N_{\rm Si}-\frac{N_{\rm O}}2\right)E({\rm Si})\nonumber\\
&=N_{\rm Si}E({\rm Si})+\frac{N_{\rm O}}2\left[E({\rm O_2})+\Delta H\right].
\end{align}
The energy is linear in $N_{\rm O}$. Its slope, $\mu_{\rm O}=\frac12[E({\rm O_2})+\Delta H]$, is the same throughout the range. Added oxygen changes the amounts of the two phases but not the cost of the next atom. This is what ``pins'' means.

If $N_{\rm O}/N_{\rm Si}>2$, all the silicon is in silica and $N_{\rm O}/2-N_{\rm Si}$ molecules are left over:
\begin{align}
E&=N_{\rm Si}E({\rm SiO_2})+\left(\frac{N_{\rm O}}2-N_{\rm Si}\right)E({\rm O_2})\nonumber\\
&=N_{\rm Si}\left[E({\rm Si})+\Delta H\right]+\frac{N_{\rm O}}2E({\rm O_2}).
\end{align}
Now $x_{\rm O}=0$, and it is silicon that lies $9.4$ eV below its bulk value.

These expressions assume that no other phase has lower energy. As a test, I minimized the energy numerically over amounts of Si, O$_2$, SiO$_2$ and SiO, giving SiO a rough formation enthalpy of $-1.0$ eV, a value for the gas molecule. A condensed phase of the same composition would change the result only if it lay below $-4.7$ eV per SiO, the energy of the equivalent mixture of silicon and silica. At O/Si ratios of 0.3, 1.0 and 1.7 the slope was $x_{\rm O}=-4.700$ eV each time. At 2.6 it was zero, with $\mu_{\rm Si}$ at $-9.400$ eV from bulk silicon.

\subsection*{What happens away from the pin}

Suppose instead that a reservoir imposes $x_{\rm O}$. For one silicon atom, compare the energies after subtracting $\mu_{\rm O}$ for each oxygen atom taken from the reservoir:
\begin{align}
\Omega({\rm Si})&=E({\rm Si}),\\
\Omega({\rm SiO_2})&=E({\rm SiO_2})-2\mu_{\rm O}
=E({\rm Si})+\Delta H-2x_{\rm O}.
\end{align}
Silica is favoured when $\Delta H-2x_{\rm O}<0$, that is, when $x_{\rm O}>\Delta H/2$. Below $-4.7$ eV it is reduced to silicon. On this static energy scale, silica without free oxygen occupies the window
\begin{equation}
-4.7\ {\rm eV}\le x_{\rm O}\le0.
\end{equation}
The lower end is the silicon-rich limit used in defect calculations. An interface in equilibrium with both solids sits at that end, not somewhere inside the window.

\subsection*{The correction at 1273 K}

At finite temperature, the energies in (\ref{direct}) become free energies. Let each phase have ground-state energy $E_0$, including zero-point motion, and let $g(T)$ and $h(T)$ be its thermal free energy and enthalpy counted from $E_0$. From here on, half the molecular ground-state energy is the zero of $x_{\rm O}$. The pressure--volume terms of the solids are neglected.

Coexistence gives
\begin{equation}
2\mu_{\rm O}=E_0({\rm SiO_2})+g_{\rm ox}(T)-E_0({\rm Si})-g_{\rm Si}(T).
\label{thermal}
\end{equation}
The given enthalpy refers to $T_0=298.15$ K, so
\begin{align}
\Delta H={}&E_0({\rm SiO_2})-E_0({\rm Si})-E_0({\rm O_2})\nonumber\\
&+h_{\rm ox}(T_0)-h_{\rm Si}(T_0)-h_{\rm O_2}(T_0).
\end{align}
Solve this for the difference of ground-state energies, insert it in (\ref{thermal}), and subtract $E_0({\rm O_2})$. The result is $x_{\rm O}=\Delta H/2+\delta(T)$, with
\begin{align}
2\delta(T)={}&h_{\rm O_2}(T_0)+\left[g_{\rm ox}(T)-h_{\rm ox}(T_0)\right]\nonumber\\
&-\left[g_{\rm Si}(T)-h_{\rm Si}(T_0)\right].
\end{align}

I estimate the solids with harmonic modes. For $n_i$ modes of characteristic temperature $\theta_i$,
\begin{align}
g(T)&=kT\sum_i n_i\ln\left(1-e^{-\theta_i/T}\right),\\
h(T)&=\sum_i\frac{n_i k\theta_i}{e^{\theta_i/T}-1}.
\end{align}
The rough mode temperatures per SiO$_2$ are 1600, 1100 and 600 K, two modes each, and 230 K for three modes. Per silicon atom they are 220 K for one mode and 650 K for two. For O$_2$, translation contributes $\frac32kT$, rotation $kT$, and the pressure--volume term $kT$. Vibration is almost frozen at room temperature, so $h_{\rm O_2}(T_0)\simeq\frac72kT_0=0.090$ eV.

At 1273 K the values are $g_{\rm ox}=-1.001$ and $g_{\rm Si}=-0.403$ eV. At room temperature, $h_{\rm ox}=0.073$ and $h_{\rm Si}=0.032$ eV. Therefore
\begin{align}
2\delta&=0.090+(-1.001-0.073)-(-0.403-0.032)\nonumber\\
&=-0.549\ {\rm eV},
\end{align}
and $\delta=-0.275$ eV. The corrected pin is $-4.97$ eV, about 6\% larger in magnitude than the simple value. The shift is negative because a formula unit of silica has more modes than a silicon atom, several of them soft, and its free energy falls faster on heating. For $T\to0$ the shift is only $+0.024$ eV, and at 298.15 K it is $+0.007$ eV. ``Near $-4.7$ eV'' is thus a fair statement, especially at low temperature.

\subsection*{Why the furnace gas does not set this value}

For an ideal gas of $N$ molecules with single-molecule partition function $q$, the canonical partition function is $q^N/N!$. Adding one molecule changes the free energy by $-kT\ln(q/N)$ for large $N$. With $N=pV/kT$, and energies counted from the ground state,
\begin{equation}
g_{\rm O_2}(T,p)=-kT\ln\left[\frac{q}{V}\frac{kT}{p}\right].
\end{equation}
For O$_2$,
\begin{equation}
\frac qV=\left(\frac{2\pi mkT}{h_{\rm P}^2}\right)^{3/2}
\frac{3T}{2\theta_r}\frac1{1-e^{-\theta_v/T}},
\end{equation}
where $h_{\rm P}$ is Planck's constant and $m=32$ u. The rough rotational and vibrational temperatures are $\theta_r=2.1$ K and $\theta_v=2300$ K. The factor 3 counts the spin states, and the 2 accounts for identical nuclei.

At 1273 K and $p_0=760$ Torr this gives $g_{\rm O_2}=-2.896$ eV. Gas in equilibrium with atomic exchange satisfies $2x_{\rm O}=g_{\rm O_2}$, so $x_{\rm O}=-1.45$ eV. At 1 ppm the oxygen pressure is lower by a factor of $10^6$. With $kT=0.1097$ eV,
\begin{equation}
x_{\rm O}=-1.45+\tfrac12(0.1097)\ln10^{-6}=-2.21\ {\rm eV}.
\end{equation}
Your ``inert'' gas is therefore still about $2.8$ eV per atom above the corrected pin.

To see how little molecular oxygen would be in equilibrium with the interface, use the pressure dependence of $g_{\rm O_2}$:
\begin{align}
2x_{\rm O}&=g_{\rm O_2}(T,p_0)+kT\ln\frac p{p_0},\\
p&=p_0\exp\left[\frac{2x_{\rm O}-g_{\rm O_2}(T,p_0)}{kT}\right].
\end{align}
The simple pin gives an exponent $(-9.4+2.896)/0.1097\simeq-59.3$, hence $p=1.4\times10^{-23}$ Torr. The corrected pin gives $9\times10^{-26}$ Torr. A 6\% change of chemical potential has changed the pressure by a factor of about 150, so even the order of magnitude is sensitive to small errors in the energies. Neither number is the pressure in a furnace. The second estimates the partial pressure of O$_2$ molecules in equilibrium with both solids; the first leaves out the thermal free energy of the solids and uses the room-temperature enthalpy as if it were a difference of ground-state energies. Free oxygen atoms would be far more abundant than molecules in that equilibrium, at roughly $10^{-18}$ Torr, because so dilute a gas is almost completely dissociated at this temperature.

The gap in chemical potential between gas and interface can persist because oxygen must cross the oxide and react. The outer surface may follow the gas while the interface exchanges atoms with silicon. During oxidation even the interface need not be in equilibrium. If reaction is slow compared with diffusion, O$_2$ dissolved next to the silicon can have nearly the chemical potential of the gas. The pin then does not describe that dissolved oxygen. It applies to oxygen that exchanges with both solids faster than new oxygen disturbs the balance.

\subsection*{Your vacancy}

Removing a neutral oxygen atom and placing it in the reservoir costs
\begin{align}
E_f&=E_{\rm vac}+\mu_{\rm O}-E_{\rm perf}\nonumber\\
&=\left[E_{\rm vac}-E_{\rm perf}+\tfrac12E({\rm O_2})\right]+x_{\rm O}.
\label{vac}
\end{align}
The sign of $\mu_{\rm O}$ is positive because the reservoir gains the atom. For illustration, take $5.5$ eV for the bracket; your own supercells must supply the actual value. At the simple pin,
\begin{equation}
E_f=5.5-4.7=0.8\ {\rm eV}.
\end{equation}

For independent sites, each either occupied or vacant, the relative weights are 1 and $e^{-E_f/kT}$. The vacant fraction is
\begin{equation}
f=\frac{e^{-E_f/kT}}{1+e^{-E_f/kT}}=\frac1{1+e^{E_f/kT}}.
\end{equation}
At 1273 K, $E_f/kT=0.80/0.1097\simeq7.3$ and $f=6.8\times10^{-4}$. With roughly $10^{15}$ oxygen sites per cm$^2$, this is $7\times10^{11}$ vacancies per cm$^2$. For a site in equilibrium with the 1 ppm gas, the same bracket gives $E_f=5.5-2.21=3.29$ eV and $f\sim10^{-13}$. The choice of reservoir matters far more here than a few tenths of an eV in the vacancy calculation.

Both estimates omit the vibrational free energy of the solids. The one for the gas also omits the zero-point energy of O$_2$, about $0.05$ eV per atom, because its $x_{\rm O}$ is counted from the molecular ground state while the bracket is static. You should not insert the corrected pin in (\ref{vac}) while keeping the supercell energies static. That would multiply the fraction at the pin by 12. The missing atom also removes vibrational free energy from the oxide. If the other modes change little, the thermal part of this is negative, so its loss raises the vacancy cost and opposes the shift of $x_{\rm O}$. The zero-point energy lost with the atom acts the other way. The factor of 12 also mixes energy zeros. On the static scale of (\ref{direct}), the rough modes above shift $\mu_{\rm O}$ by $+0.124$ eV from the zero-point motion of the two solids and by $\frac12(-1.001+0.403)=-0.299$ eV from their thermal free energy. The total is about $-0.17$ eV, a factor of about 5 before any cancellation by the modes lost with the atom. I have not calculated how complete that cancellation is, so a factor of several is the scale of the uncertainty.

There is also a useful way to avoid the molecule. Insert (\ref{direct}) in the first line of (\ref{vac}):
\begin{equation}
E_f=E_{\rm vac}-E_{\rm perf}+\tfrac12\left[E({\rm SiO_2})-E({\rm Si})\right].
\end{equation}
At the silicon-rich limit, an error in the computed energy of O$_2$ drops out. If you use $\Delta H/2$ instead, take $\Delta H$ and the bracket of (\ref{vac}) from the same level of theory, or keep the measured $\Delta H$ and choose $E({\rm O_2})$ so that (\ref{dh}) holds for your computed solids. A measured enthalpy also contains zero-point motion and room-temperature heat, so reading it as a static energy difference misplaces $x_{\rm O}$ by about $0.05$ eV. An error of $0.5$ eV in $\Delta H$ would move $x_{\rm O}$ by $0.25$ eV.

\subsection*{How this compares with a real interface}

A 1273 K anneal is within the range used for thermal oxides, but the oxide there is a glass, not a crystal, and it may be strained. A rough excess energy of $0.08$ eV per SiO$_2$ for the glass raises $x_{\rm O}$ by half that, $0.04$ eV. The excess entropy of the glass makes the actual shift smaller at this temperature. For an in-plane film stress $\sigma$ with a free outer surface, the elastic energy density is $\sigma^2/M$, where $M$ is the biaxial modulus. Take $\sigma=0.3$ GPa, a rough value for the stress after cooling to room temperature, where thermal mismatch contributes most of it. With $M=85$ GPa and $0.045$ nm$^3$ per SiO$_2$, even this stress gives a shift of only about $1.5\times10^{-4}$ eV. This holds for a flat film with no stress normal to the interface. A pressure $P$ on both solids, as in curved or confined oxides, enters linearly through $P(V_{\rm SiO_2}-V_{\rm Si})/2$; with $0.020$ nm$^3$ per silicon atom this is about $0.02$ eV at $0.3$ GPa. Dissolved oxygen at a trial fraction $c=2\times10^{-5}$ per silicon atom, probably above the solubility at 1273 K, changes $\mu_{\rm Si}$ by $kT\ln(1-c)$ and hence $x_{\rm O}$ by about $kTc/2\simeq10^{-6}$ eV. Thus the thermal shift is the largest of these physical corrections. A real glass also has a spread of vacancy energies: lowering one site's cost by $0.1$ eV multiplies its small vacancy fraction by about $e^{0.1/0.1097}\simeq2.5$. Low-cost sites therefore dominate the average. For example, a normal distribution of costs centred on $0.8$ eV with a standard deviation of $0.3$ eV would raise the mean fraction about 20 times. The calculated areal density is an equilibrium count at 1273 K, not a prediction of electrically active traps after cooling and hydrogen treatment.

One more process can end the coexistence. Silicon and silica can react to form vapour, ${\rm Si+SiO_2\to2SiO}$. In equilibrium $\mu_{\rm SiO}=\mu_{\rm Si}+\mu_{\rm O}$. Counting the energies from the elements as before gives
\begin{align}
kT\ln\frac{p_{\rm SiO}}{p_0}={}&x_{\rm O}+g_{\rm Si}(T)-g_{\rm SiO}(T,p_0)-\Delta H_{\rm SiO}\nonumber\\
&-h_{\rm Si}(T_0)-\tfrac12h_{\rm O_2}(T_0)+h_{\rm SiO}(T_0).
\end{align}
I used $\Delta H_{\rm SiO}=-1.0$ eV, a mass of 44 u, and rotational and vibrational temperatures of 1.0 and 1800 K. The spin and symmetry factors are both 1. With the corrected pin, the estimate is $p_{\rm SiO}\approx3\times10^{-3}$ Torr. This is vastly larger than the equilibrium O$_2$ pressure. If the vapour can escape, as through an opening in the oxide, the reaction consumes both solids. This does not require a vacuum: the oxygen pressure in your 1 ppm gas, about $8\times10^{-4}$ Torr, is only about a quarter of this SiO pressure and may be too low to keep exposed silicon oxidized. The pin survives while both remain and stay in equilibrium; once either is gone, one of the two conditions we started from is lost.

The numerical output below lists the inputs and results to more digits than these rough data justify physically.

\section*{Computed results}
\begin{verbatim}
Formation enthalpy of SiO2, given: -9.4 eV
Pinned x_O = dH/2: -4.70 eV = -0.345 Ry
Minimized mixture, O/Si = 0.3: x_O = -4.700 eV
Minimized mixture, O/Si = 1.0: x_O = -4.700 eV
Minimized mixture, O/Si = 1.7: x_O = -4.700 eV
O/Si = 2.6: x_O = 0.000 eV
O/Si = 2.6: mu_Si from bulk Si = -9.400 eV
Reduction threshold found by bisection: -4.700 eV
Anneal temperature: 1273 K; kT = 0.1097 eV
Rough modes (number, K), SiO2: [(2, 1600.0), (2, 1100.0), (2, 600.0), (3, 230.0)]
Rough modes (number, K), Si: [(1, 220.0), (2, 650.0)]
O2 (u, rot K, vib K, spin, symmetry): (32.0, 2.1, 2300.0, 3, 2)
SiO (u, rot K, vib K, spin, symmetry): (44.0, 1.0, 1800.0, 1, 1)
h of O2 at 298.15 K: 0.090 eV
h of SiO2 at 298.15 K: 0.073 eV
h of Si at 298.15 K: 0.032 eV
g of SiO2 at anneal: -1.001 eV
g of Si at anneal: -0.403 eV
Thermal shift of x_O, T to 0: +0.024 eV
Thermal shift of x_O, 298.15 K: +0.007 eV
Thermal shift of x_O, anneal: -0.275 eV
Corrected pin at anneal: -4.97 eV
g of O2 at anneal, 760 Torr: -2.896 eV
O2 pressure for simple pin: 1.4e-23 Torr
O2 pressure for corrected pin: 9.1e-26 Torr
x_O of gas at 760 Torr: -1.45 eV
x_O of gas at 7.6e-4 Torr (1 ppm): -2.21 eV
Rotational cutoff 400 to 800, x_O shift: 0.0e+00 eV
Vacancy cost at x_O = 0, rough input: 5.5 eV
Vacancy cost at simple pin: 0.80 eV
Vacancy site fraction at simple pin: 6.8e-04
Oxygen sites, rough input: 1e+15 cm^-2
Vacancy areal density: 6.8e+11 cm^-2
Vacancy cost facing 1 ppm gas: 3.29 eV
Vacancy fraction, 1 ppm gas: 9.1e-14
Fraction factor if thermal shift is not offset: 12.1
Glass excess, rough input: 0.08 eV per SiO2
Glass shift of x_O: +0.040 eV
Film stress, rough input: 0.3 GPa
Biaxial modulus, rough input: 85 GPa
Volume per SiO2, rough input: 0.045 nm^3
Elastic shift of x_O: +1.5e-04 eV
Dissolved O per Si, rough input: 2e-05
Dissolved-oxygen shift of x_O: +1.1e-06 eV
Trial error in dH: 0.5 eV per SiO2
Resulting error in x_O: 0.25 eV
SiO formation enthalpy, rough input: -1.0 eV
SiO pressure over Si + SiO2: 2.9e-03 Torr
\end{verbatim}
